**Logarithmic size dependence of heat conduction in two dimensions**

For $N$ classical phonon branches with $\omega=vq$ and relaxation rate $A\omega^2$, a boundary rate $v/L$ gives $\kappa=\kappa_0\ln(1+L/\Lambda_D)$. Here $\kappa_0=Nk_B/(8\pi A)$, $\Lambda_D=v/(A\omega_D^2)$, $v$ is the sound speed and $\omega_D$ the cutoff frequency. The program asserts this formula against frequency quadrature and a sum over discrete modes, and asserts the slope for a square lattice with bent dispersion. It compares the ribbon's edge factor with a finite-difference solution of the Boltzmann equation, for diffuse and half-specular edges. It also asserts the constants beside the logarithm, the quantum cutoff $e\,k_BT/\hbar$, and the different growth in one and three dimensions. For the graphene-like example at 300 K, the output shows a classical gain of 1888 W/(m K) per decade of size. Quantum heat capacity lowers the diffuse-edge value at 10 µm to 0.683 of its classical value. The flexural branch, omitted from the conductivity, has about 0.8 of the in-plane ballistic conductance for a rough bending coefficient.

## Verification by program

```python
"""
Result under test: a two-dimensional crystal with omega = v q, classical modes
and intrinsic relaxation rate A omega^2 has, with an added boundary rate v/L,
    kappa = kappa0 * ln(1 + L/Lambda_D),   kappa0 = N k_B / (8 pi A),
so kappa grows as ln L. A ribbon of width W with edges of specularity p has
    kappa -> kappa0 * [ln(W/Lambda_D) + C_p],
    C_p = gamma + ln 2 - 1/2 + (1-p)^2 sum_n n p^(n-1) ln n.
Symbols: v sound speed, N number of branches, omega_D upper cutoff frequency,
Lambda_D = v/(A omega_D^2) mean free path at the cutoff, gamma Euler's constant.
kappa is a sheet conductivity (W/K); division by thickness gives W/(m K).
"""
import numpy as np
from scipy.constants import k as k_B, hbar

# Rough graphene-like in-plane parameters, SI units
speed = 18e3
A = 4e-18
branches = 2
lattice_constant = 0.246e-9
thickness = 0.335e-9
temperature = 300.0
bending = 5e-7            # flexural branch: omega = bending * q^2

cell_area = np.sqrt(3) / 2 * lattice_constant**2
q_D = np.sqrt(4 * np.pi / cell_area)   # one mode per cell and branch
omega_D = speed * q_D
path_D = speed / (A * omega_D**2)
kappa0 = branches * k_B / (8 * np.pi * A)
omega_T = k_B * temperature / hbar


def log_nodes(low, high, count):
    """Gauss-Legendre nodes in ln(x), with weights for integration over x."""
    t, w = np.polynomial.legendre.leggauss(count)
    half = 0.5 * np.log(high / low)
    x = np.exp(np.log(low) + half * (t + 1))
    return x, w * half * x


def heat_factor(omega):
    """Heat capacity of a quantum mode divided by k_B."""
    y = omega / omega_T / 2
    return (y / np.sinh(y))**2


def kappa_rate(length, quantum=False):
    """Frequency quadrature with total rate A omega^2 + v/L."""
    low = 1e-7 * np.sqrt(speed / (A * length))
    om, w = log_nodes(low, omega_D, 300)
    c = heat_factor(om) if quantum else 1.0
    tau = 1 / (A * om**2 + speed / length)
    return branches * k_B / (4 * np.pi) * np.sum(w * om * tau * c)


def kappa_formula(length):
    return kappa0 * np.log1p(length / path_D)


def edge_factor(u, p):
    """Width-averaged current over its bulk value; u = W/(path*|sin|)."""
    return 1 + (1 - p) * np.expm1(-u) / (u * (1 - p * np.exp(-u)))


def kappa_ribbon(width, p=0.0, quantum=False):
    """Quadrature over wavevector magnitude and angle for a ribbon."""
    low = 1e-7 * np.sqrt(speed / (A * width))
    om, w_om = log_nodes(low, omega_D, 260)
    th, w_th = log_nodes(1e-16, np.pi / 2, 320)
    tau = 1 / (A * om**2)
    u = width / (speed * tau[:, None] * np.sin(th)[None, :])
    angular = edge_factor(u, p) @ (w_th * np.cos(th)**2)
    c = heat_factor(om) if quantum else 1.0
    q, dq = om / speed, w_om / speed
    total = np.sum(q * dq * speed**2 * tau * c * angular)
    return 4 * branches * k_B / (2 * np.pi)**2 * total


def specular_shift(p):
    n = np.arange(1, int(40 / (1 - p)) + 2, dtype=float)
    return (1 - p)**2 * np.sum(n * p**(n - 1) * np.log(n))


C0 = np.euler_gamma + np.log(2) - 0.5

# Closed formula against quadrature, from short to long samples
for L in (1e-8, 1e-6, 1e-3):
    assert abs(kappa_rate(L) / kappa_formula(L) - 1) < 1e-8

# Discrete modes in a disc; units v = k_B = A = omega_D = 1, one branch
step = 0.005
axis = (np.arange(-200, 200) + 0.5) * step
qx, qy = np.meshgrid(axis, axis)
q2 = qx**2 + qy**2
inside = q2 <= 1
L_unit = 100.0
mode_sum = np.sum((qx**2 / q2 / (q2 + 1 / L_unit))[inside])
mode_sum *= (step / (2 * np.pi))**2
disc_formula = np.log(1 + L_unit) / (8 * np.pi)
assert abs(mode_sum / disc_formula - 1) < 2e-3   # ragged disc edge

# Square lattice with bent dispersion: growth fixed by its long waves
count = 2000
axis = (np.arange(count) + 0.5) * 2 * np.pi / count - np.pi
cx, sx2 = np.cos(axis), np.sin(axis)**2
w2 = 2 * (2 - cx[:, None] - cx[None, :])
vx2 = sx2[:, None] / w2
lat = [np.mean(vx2 / (w2 + 1 / L)) for L in (4e3, 1.6e4)]
lattice_slope = (lat[1] - lat[0]) / np.log(4) * 8 * np.pi
assert abs(lattice_slope - 1) < 3e-3             # finite crossover wavevector

# Dimension d: square-root growth for d = 1, saturation for d = 3
om, w = log_nodes(1e-10, 1.0, 400)


def dimension_integral(d, eps):
    return np.sum(w * om**(d - 1) / (om**2 + eps))


ratio_1d = dimension_integral(1, 1e-8 / 4) / dimension_integral(1, 1e-8)
ratio_3d = dimension_integral(3, 1e-8 / 4) / dimension_integral(3, 1e-8)
assert abs(ratio_1d - 2) < 1e-3 and abs(ratio_3d - 1) < 1e-3


def boltzmann_ribbon(u, p, cells=300):
    """Finite-difference Boltzmann solution for upward and downward phonons."""
    m = cells + 1
    matrix = np.zeros((2 * m, 2 * m))
    rhs = np.ones(2 * m)
    slope = cells / u
    for i in range(cells):
        matrix[i, i], matrix[i, i + 1] = 0.5 - slope, 0.5 + slope
        matrix[m + i, m + i] = 0.5 + slope
        matrix[m + i, m + i + 1] = 0.5 - slope
    matrix[cells, 0], matrix[cells, m] = 1, -p
    matrix[2 * m - 1, 2 * m - 1], matrix[2 * m - 1, cells] = 1, -p
    rhs[cells] = rhs[2 * m - 1] = 0
    h = np.linalg.solve(matrix, rhs)
    up, down = h[:m], h[m:]
    mean_up = np.mean((up[1:] + up[:-1]) / 2)
    mean_down = np.mean((down[1:] + down[:-1]) / 2)
    return (mean_up + mean_down) / 2


for u in (0.3, 3.0):
    for p in (0.0, 0.5):
        assert abs(boltzmann_ribbon(u, p) - edge_factor(u, p)) < 1e-4

# Specular edges as a weighted set of wider diffuse ribbons
n = np.arange(1, 200, dtype=float)
series = np.sum(0.25 * n * 0.5**(n - 1) * edge_factor(0.7 * n, 0.0))
assert abs(series - edge_factor(0.7, 0.5)) < 1e-12

# Constant beside the logarithm; the remainder is of order path_D/width
for p in (0.0, 0.5):
    found = kappa_ribbon(1e4 * path_D, p) / kappa0 - np.log(1e4)
    assert abs(found - C0 - specular_shift(p)) < 1e-4
near_mirror = np.log(1 / 0.001) + 1 - np.euler_gamma
assert abs(specular_shift(0.999) - near_mirror) < 0.01

# Quantum modes: upper cutoff e*k_B*T/hbar when omega_D is very high
x, w = log_nodes(1e-10, 80.0, 400)
eps = 1e-3
quantum_log = np.sum(w * x / (x**2 + eps**2) * (x / 2 / np.sinh(x / 2))**2)
assert abs(quantum_log - 1 - np.log(1 / eps)) < 1e-5
path_T = speed / (A * omega_T**2)
found = kappa_ribbon(1e-2, quantum=True) / kappa0
assert abs(found - np.log(1e-2 / path_T) - 2 - C0) < 0.02  # finite omega_D
gain = kappa_ribbon(1e-1, quantum=True) - kappa_ribbon(1e-2, quantum=True)
assert abs(gain / kappa0 / np.log(10) - 1) < 1e-3

# Ballistic conductance of the flexural branch relative to in-plane branches
q, wq = log_nodes(q_D * 1e-8, q_D, 300)
flex = np.sum(wq * q * 2 * bending * q * heat_factor(bending * q**2))
plane = branches * np.sum(wq * q * speed * heat_factor(speed * q))
om, w = log_nodes(bending * q_D**2 * 1e-14, bending * q_D**2, 300)
flex_by_frequency = np.sum(w * np.sqrt(om / bending) * heat_factor(om))
assert abs(flex / flex_by_frequency - 1) < 1e-8

# Worked example
L0 = 10e-6
omega_c = np.sqrt(speed / (A * L0))
to_bulk = 1 / thickness
print(f"sound speed: {speed/1e3:.1f} km/s; branches: {branches}")
print(f"scattering coefficient A: {A:.2e} s")
print(f"temperature: {temperature:.0f} K")
print(f"lattice constant: {lattice_constant*1e9:.3f} nm")
print(f"nominal thickness: {thickness*1e9:.3f} nm")
print(f"cutoff wavevector q_D: {q_D*1e-9:.2f} 1/nm")
print(f"cutoff frequency omega_D: {omega_D:.3e} rad/s")
print(f"mean free path at omega_D: {path_D*1e9:.1f} nm")
print(f"sheet slope kappa0: {kappa0*1e9:.1f} nW/K")
print(f"slope per e-fold of size: {kappa0*to_bulk:.0f} W/(m K)")
print(f"gain per decade of size: {kappa0*to_bulk*np.log(10):.0f} W/(m K)")
print(f"diffuse-edge constant C0: {C0:.4f}")
print("kappa in W/(m K) for size L = W:")
print("size(um) ln(1+L/path) rate  diffuse  diffuse+quantum")
for size in (1e-6, 1e-5, 1e-4, 1e-3):
    print(f"{size*1e6:7.0f} {np.log1p(size/path_D):9.3f}"
          f" {kappa_rate(size)*to_bulk:9.0f}"
          f" {kappa_ribbon(size)*to_bulk:8.0f}"
          f" {kappa_ribbon(size, quantum=True)*to_bulk:9.0f}")
print("Checks on the model at size 10 um:")
print(f"crossover frequency: {omega_c:.3e} rad/s")
print(f"wavelength at crossover: {2*np.pi*speed/omega_c*1e9:.2f} nm")
print(f"damping ratio A*omega_D: {A*omega_D:.2e} (no unit)")
print(f"hbar*omega_D/k_B: {hbar*omega_D/k_B:.0f} K")
print(f"thermal frequency k_B*T/hbar: {omega_T:.3e} rad/s")
print(f"quantum cutoff e*k_B*T/hbar: {np.e*omega_T:.3e} rad/s")
quantum_ratio = kappa_ribbon(L0, quantum=True) / kappa_ribbon(L0)
print(f"quantum/classical kappa, diffuse edges: {quantum_ratio:.3f}")
print(f"shift of C for specularity 0.5: {specular_shift(0.5):.4f}")
half = kappa_ribbon(L0, 0.5)
print(f"classical kappa, specularity 0.5: {half*to_bulk:.0f} W/(m K)")
split = sum(kappa0 / 2 * np.log1p(A * q_D**2 * s * L0) for s in (14e3, 21e3))
print(f"kappa (rate), speeds 14 and 21 km/s: {split*to_bulk:.0f} W/(m K)")
print(f"flexural coefficient: {bending*1e6:.2f} mm2/s")
print(f"flexural/in-plane ballistic conductance: {flex/plane:.3f}")
print("Numerical tests:")
print(f"mode sum / formula: {mode_sum/disc_formula:.5f}")
print(f"lattice slope / linear-dispersion slope: {lattice_slope:.5f}")
print(f"kappa(4L)/kappa(L), one dimension: {ratio_1d:.4f}")
print(f"kappa(4L)/kappa(L), three dimensions: {ratio_3d:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
sound speed: 18.0 km/s; branches: 2
scattering coefficient A: 4.00e-18 s
temperature: 300 K
lattice constant: 0.246 nm
nominal thickness: 0.335 nm
cutoff wavevector q_D: 15.48 1/nm
cutoff frequency omega_D: 2.787e+14 rad/s
mean free path at omega_D: 57.9 nm
sheet slope kappa0: 274.7 nW/K
slope per e-fold of size: 820 W/(m K)
gain per decade of size: 1888 W/(m K)
diffuse-edge constant C0: 0.7704
kappa in W/(m K) for size L = W:
size(um) ln(1+L/path) rate  diffuse  diffuse+quantum
      1     2.905      2382     2987      1640
     10     5.157      4228     4857      3315
    100     7.454      6112     6743      5165
   1000     9.756      7999     8631      7047
Checks on the model at size 10 um:
crossover frequency: 2.121e+13 rad/s
wavelength at crossover: 5.33 nm
damping ratio A*omega_D: 1.11e-03 (no unit)
hbar*omega_D/k_B: 2129 K
thermal frequency k_B*T/hbar: 3.928e+13 rad/s
quantum cutoff e*k_B*T/hbar: 1.068e+14 rad/s
quantum/classical kappa, diffuse edges: 0.683
shift of C for specularity 0.5: 0.8931
classical kappa, specularity 0.5: 5588 W/(m K)
kappa (rate), speeds 14 and 21 km/s: 4189 W/(m K)
flexural coefficient: 0.50 mm2/s
flexural/in-plane ballistic conductance: 0.796
Numerical tests:
mode sum / formula: 1.00002
lattice slope / linear-dispersion slope: 0.99989
kappa(4L)/kappa(L), one dimension: 2.0001
kappa(4L)/kappa(L), three dimensions: 1.0001
ALL CHECKS PASSED
```
